# Linear-parabolic removal of sacrificial oxide along a straight buried channel: a numerical check

```python
"""Sacrificial oxide removal by HF along a straight buried channel.

Result under test: depth + depth^2/(2*ell) = R0*t,
  ell = D/k, R0 = k*eps, eps = C_b/(6*n).
D: HF diffusivity; k: first-order HF consumption constant (m/s);
C_b: bath HF concentration; n: moles of SiO2 per volume of solid.
Scaled variables: s = depth/ell, tau = R0*t/ell, c = C/C_b.
alpha: liquid inflow speed divided by front speed.
The law is the limit of small eps; its first correction is tested too.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def law_time(s):
    """Scaled time of the linear-parabolic law."""
    return s + s**2 / 2


def law_depth(time, rate0, ell):
    """Depth from the positive root, free of cancellation."""
    return 2 * rate0 * time / (1 + np.sqrt(1 + 2 * rate0 * time / ell))


def first_correction(s, alpha):
    """Coefficient of eps in the scaled time."""
    def integrand(z):
        return (z**3 / (3 * (1 + z)**2) - alpha * z**2 / (2 * (1 + z))
                + (1 - alpha) * z / (1 + z))
    return quad(integrand, 0, s)[0]


def moving_boundary(eps, alpha, depths, cells=40):
    """Full diffusion problem with moving front; s is the running variable.

    Returns scaled times and front concentrations at the given depths.
    """
    xi = np.linspace(0, 1, cells + 1)
    h = 1 / cells

    def rhs(s, y):
        c = np.concatenate(([1.0], y[:-1]))
        front = c[-1]
        slope = -s * (front + (1 - alpha) * eps * front**2)
        ext = np.append(c, c[-2] + 2 * h * slope)
        d1 = (ext[2:] - ext[:-2]) / (2 * h)
        d2 = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / h**2
        dc = d2 / (eps * s**2 * front) + (xi[1:] - alpha) * d1 / s
        return np.append(dc, 1 / front)

    s_start = 1e-3
    start = np.append(np.ones(cells), law_time(s_start))
    sol = solve_ivp(rhs, (s_start, max(depths)), start, method="BDF",
                    t_eval=depths, rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1], sol.y[-2]


# --- Test: law and front concentration from the full problem, small eps
test_depths = np.array([0.1, 0.5, 1.0, 5.0])
worst_law = 0.0
for alpha in (0.0, 1.0):
    tau_full, c_full = moving_boundary(1e-3, alpha, test_depths)
    deviation = np.max(np.abs(tau_full / law_time(test_depths) - 1))
    worst_law = max(worst_law, deviation)
    assert deviation < 5e-4
    assert np.max(np.abs(c_full * (1 + test_depths) - 1)) < 2e-3

# --- Test: first correction in eps (remainder is of relative order eps)
worst_corr = 0.0
for alpha in (0.0, 1.0):
    eps_test = 0.01
    tau_full, _ = moving_boundary(eps_test, alpha, test_depths[1:])
    for s, tau in zip(test_depths[1:], tau_full):
        ratio = (tau - law_time(s)) / (eps_test * first_correction(s, alpha))
        worst_corr = max(worst_corr, abs(ratio - 1))
        assert abs(ratio - 1) < 0.05

# --- Example inputs (rough typical values), SI units
um, minute = 1e-6, 60.0
bath = 5.0e3                 # mol/m^3
diffusivity = 1.5e-9         # m^2/s
rate0 = 2.0 * um / minute    # blanket etch rate, m/s
density, molar_mass = 2200.0, 0.06008   # kg/m^3, kg/mol
length, width, height = 1000 * um, 20 * um, 1 * um

n_oxide = density / molar_mass
eps = bath / (6 * n_oxide)
k_hf = rate0 / eps
ell = diffusivity / k_hf
A_coef, B_coef = 2 * ell, 2 * diffusivity * eps
s_end = length / ell
t_end = ell / rate0 * law_time(s_end)

# --- Test: deep limit against the similarity solution depth = 2*lam*sqrt(D*t)
similarity = {}
for alpha in (0.0, 1.0):
    def front_balance(lam, a=alpha):
        integral = quad(lambda z: np.exp((lam - a * lam)**2
                                         - (z - a * lam)**2), 0, lam)[0]
        return 2 * lam * integral - eps
    lam = brentq(front_balance, 1e-4, 1.0, xtol=1e-14)
    factor = 2 * eps / (4 * lam**2)   # true time over parabolic-law time
    similarity[alpha] = factor
    assert abs(factor - 1 - eps * (1 / 3 - alpha / 2)) < eps**2


# --- Test: dimensional law from a discretized steady diffusion problem
def discretized_rate(depth, cells=20):
    """Front speed from a linear system for concentrations, SI units."""
    g = diffusivity * cells / depth
    matrix = np.zeros((cells, cells))
    source = np.zeros(cells)
    for i in range(cells - 1):
        matrix[i, i] = 2 * g
        matrix[i, i + 1] = -g
        if i > 0:
            matrix[i, i - 1] = -g
    source[0] = g * bath
    matrix[-1, -1], matrix[-1, -2] = g + k_hf, -g
    return k_hf * np.linalg.solve(matrix, source)[-1] / (6 * n_oxide)


nodes, weights = np.polynomial.legendre.leggauss(12)
t_discrete = sum(w * length / 2 / discretized_rate(length * (1 + z) / 2)
                 for z, w in zip(nodes, weights))
assert abs(law_depth(t_discrete, rate0, ell) / length - 1) < 1e-9

# --- Test: local exponent d ln(depth)/d ln(t)
exponent = (1 + s_end / 2) / (1 + s_end)
step = 1e-4
exponent_fd = np.log(law_depth(t_discrete * np.exp(step), rate0, ell)
                     / law_depth(t_discrete * np.exp(-step), rate0, ell)) \
    / (2 * step)
assert abs(exponent - exponent_fd) < 1e-6

# --- Neglected effects for the example
storage = {}
for alpha in (0.0, 1.0):
    tau_full, _ = moving_boundary(eps, alpha, np.array([s_end]))
    storage[alpha] = tau_full[0] / law_time(s_end) - 1
    predicted = eps * first_correction(s_end, alpha) / law_time(s_end)
    assert abs(storage[alpha] - predicted) < 0.1 * abs(predicted)


def mixed_order_time(share):
    """Scaled time if a share of the blanket rate is second order in HF."""
    def kinetics(c):
        return (1 - share) * c + share * c**2

    def inverse_speed(s):
        c = brentq(lambda z: 1 - z - s * kinetics(z), 0, 1, xtol=1e-13)
        return 1 / kinetics(c)
    return quad(inverse_speed, 0, s_end)[0]


assert abs(mixed_order_time(0.0) / law_time(s_end) - 1) < 1e-8
second_share = 0.3
order_change = mixed_order_time(second_share) / law_time(s_end) - 1

T_bath, warming = 298.0, 5.0
E_rate, E_diff = 0.30, 0.20    # eV, rough
kB = constants.k / constants.e
inverse_T_drop = 1 / T_bath - 1 / (T_bath + warming)
gain_k = np.exp(E_rate / kB * inverse_T_drop)
gain_D = np.exp(E_diff / kB * inverse_T_drop)
t_warm = length / (rate0 * gain_k) + length**2 / (B_coef * gain_D)

mouth_length = np.sqrt(width * height / (2 * np.pi))
mouth_change = mouth_length * length / (ell * rate0) / t_end

wall_rate = 0.01e-9 / minute   # m/s, rough
end_rate = rate0 / (1 + s_end)
wall_ratio = 2 * (width + height) * length * wall_rate \
    / (width * height * end_rate)
product_front = (bath - bath / (1 + s_end)) / 6   # equal diffusivities

# --- Output
print(f"largest law deviation, eps=0.001: {100*worst_law:.4f} %")
print(f"largest misfit of first correction, eps=0.01: {100*worst_corr:.2f} %")
print(f"bath HF concentration: {bath/1000:.1f} mol/L")
print(f"HF diffusivity: {diffusivity:.2e} m^2/s")
print(f"blanket etch rate R0: {rate0*minute/um:.2f} um/min")
print(f"oxide density: {density/1000:.2f} g/cm^3")
print(f"SiO2 molar mass: {molar_mass*1000:.2f} g/mol")
print(f"oxide molar density n: {n_oxide/1000:.2f} mol/L")
print(f"eps = C_b/(6n): {eps:.5f} (no unit)")
print(f"HF consumption constant k: {k_hf:.3e} m/s")
print(f"crossover length ell = D/k: {ell/um:.1f} um")
print(f"A = 2D/k: {A_coef/um:.1f} um")
print(f"B = 2*D*eps: {B_coef*minute/um**2:.1f} um^2/min")
print(f"channel length: {length/um:.0f} um")
print(f"channel width, height: {width/um:.0f}, {height/um:.0f} um")
for depth_um in (100, 250, 500, 1000):
    s = depth_um * um / ell
    t_now = ell / rate0 * law_time(s) / minute
    print(f"depth {depth_um} um: time {t_now:.1f} min, "
          f"rate {rate0*minute/um/(1+s):.3f} um/min, "
          f"front HF {bath/1000/(1+s):.3f} mol/L")
print(f"scaled channel length s: {s_end:.4f} (no unit)")
print(f"linear part of full time: {length/rate0/minute:.1f} min")
print(f"parabolic part of full time: {length**2/B_coef/minute:.1f} min")
print(f"full time: {t_end/minute:.1f} min = {t_end/3600:.2f} h")
print(f"full time, discretized diffusion: {t_discrete/minute:.1f} min")
half_depth = law_depth(t_end / 2, rate0, ell)
print(f"depth at half the full time: {half_depth/um:.1f} um")
print(f"local exponent at channel end: {exponent:.4f} (no unit)")
for alpha in (0.0, 1.0):
    print(f"deep-limit time factor, alpha={alpha:.0f}: "
          f"{similarity[alpha]:.5f} (no unit)")
    print(f"storage and inflow, alpha={alpha:.0f}: "
          f"time change {100*storage[alpha]:+.3f} %")
print(f"assumed second-order share: {100*second_share:.0f} %")
print(f"second-order share: time change {100*order_change:+.2f} %")
print(f"bath temperature: {T_bath:.0f} K, warming {warming:.0f} K")
print(f"activation energies of k, D: {E_rate:.2f}, {E_diff:.2f} eV")
print(f"warming factors of k, D: {gain_k:.4f}, {gain_D:.4f} (no unit)")
print(f"warmer bath: time change {100*(t_warm/t_end-1):+.2f} %")
print(f"mouth equivalent length: {mouth_length/um:.2f} um")
print(f"mouth resistance: time change {100*mouth_change:+.3f} %")
print(f"assumed wall etch rate: {wall_rate*minute*1e9:.3f} nm/min")
print(f"wall/front removed volume at end: {100*wall_ratio:.2f} %")
print(f"wall loss per side in full time: {wall_rate*t_end*1e9:.2f} nm")
print(f"H2SiF6 at front at end: {product_front/1000:.3f} mol/L")
print("tests ok")
```

Running it gives:

```
largest law deviation, eps=0.001: 0.0317 %
largest misfit of first correction, eps=0.01: 0.15 %
bath HF concentration: 5.0 mol/L
HF diffusivity: 1.50e-09 m^2/s
blanket etch rate R0: 2.00 um/min
oxide density: 2.20 g/cm^3
SiO2 molar mass: 60.08 g/mol
oxide molar density n: 36.62 mol/L
eps = C_b/(6n): 0.02276 (no unit)
HF consumption constant k: 1.465e-06 m/s
crossover length ell = D/k: 1024.1 um
A = 2D/k: 2048.2 um
B = 2*D*eps: 4096.4 um^2/min
channel length: 1000 um
channel width, height: 20, 1 um
depth 100 um: time 52.4 min, rate 1.822 um/min, front HF 4.555 mol/L
depth 250 um: time 140.3 min, rate 1.608 um/min, front HF 4.019 mol/L
depth 500 um: time 311.0 min, rate 1.344 um/min, front HF 3.360 mol/L
depth 1000 um: time 744.1 min, rate 1.012 um/min, front HF 2.530 mol/L
scaled channel length s: 0.9765 (no unit)
linear part of full time: 500.0 min
parabolic part of full time: 244.1 min
full time: 744.1 min = 12.40 h
full time, discretized diffusion: 744.1 min
depth at half the full time: 579.9 um
local exponent at channel end: 0.7530 (no unit)
deep-limit time factor, alpha=0: 1.00756 (no unit)
storage and inflow, alpha=0: time change +0.499 %
deep-limit time factor, alpha=1: 0.99621 (no unit)
storage and inflow, alpha=1: time change -0.103 %
assumed second-order share: 30 %
second-order share: time change +6.35 %
bath temperature: 298 K, warming 5 K
activation energies of k, D: 0.30, 0.20 eV
warming factors of k, D: 1.2126, 1.1371 (no unit)
warmer bath: time change -15.74 %
mouth equivalent length: 1.78 um
mouth resistance: time change +0.117 %
assumed wall etch rate: 0.010 nm/min
wall/front removed volume at end: 2.08 %
wall loss per side in full time: 7.44 nm
H2SiF6 at front at end: 0.412 mol/L
tests ok
```
